# Small-signal decay of excess carriers at appreciable trap density

## Problem

A spatially uniform, field-free, nondegenerate semiconductor contains one kind of trap, of density $N$. Each trap is either empty or occupied by one electron, and $n_t$ is the density of occupied traps. Electrons and holes, of densities $n$ and $p$, are captured with coefficients $c_n$ and $c_p$ and re-emitted thermally. Band-to-band recombination is neglected. In equilibrium the densities are $n_0$ and $p_0$, and a fraction $f$ of the traps is occupied.

(a) Write the rate equations for $n$, $p$ and $n_t$ and linearize them for a weak, electrically neutral excitation.

(b) Find the decay constants and show that they are real and positive.

(c) Find both carrier excesses after a pulse that creates $\Delta$ electron-hole pairs per unit volume. When does a single lifetime suffice?

(d) Find the lifetimes under weak steady illumination.

(e) Evaluate the results for n-type germanium at 300 K containing a nickel-like double acceptor, whose upper level lies 0.30 eV below the conduction band. "Empty" then means singly negative and "occupied" doubly negative. Use these rough values: gap 0.66 eV, band densities $N_c=1.0\times10^{19}$ and $N_v=5.0\times10^{18}$ cm$^{-3}$, donor density $N_D=3.0\times10^{15}$ cm$^{-3}$, $N=1.0\times10^{15}$ cm$^{-3}$, $c_n=2\times10^{-9}$ and $c_p=4\times10^{-8}$ cm$^3$/s. What does the model leave out, and how much does it matter?

## Solution

### (a) Linearized equations

Electrons are captured by empty traps and emitted from occupied ones; holes do the reverse. Hence

$$\dot n=-c_n\left[n(N-n_t)-n_1n_t\right],\qquad \dot p=-c_p\left[p\,n_t-p_1(N-n_t)\right],$$

$$\dot n_t=\dot p-\dot n .$$

The last equation holds because electron capture fills a trap and hole capture empties one. The emission parameters $n_1$ and $p_1$ follow from detailed balance: in equilibrium each bracket vanishes separately with $n_t=fN$. Thus $n_0(1-f)=n_1f$ and $p_0f=p_1(1-f)$, so that

$$n_0+n_1=\frac{n_0}{f},\qquad p_0+p_1=\frac{p_0}{1-f}.$$

Now put $n=n_0+\delta n$, $p=p_0+\delta p$, $n_t=fN+\delta n_t$ and drop the products $\delta n\,\delta n_t$ and $\delta p\,\delta n_t$:

$$\dot{\delta n}=-c_nN(1-f)\,\delta n+c_n(n_0+n_1)\,\delta n_t,$$

$$\dot{\delta p}=-c_pNf\,\delta p-c_p(p_0+p_1)\,\delta n_t .$$

The sum $\delta n+\delta n_t-\delta p$ is constant in time. This conserved charge gives the three-variable system one zero eigenvalue. A neutral excitation has zero net charge, so $\delta n_t=\delta p-\delta n$.

The coefficients simplify with

$$x=Nf(1-f),\qquad u=\frac{c_n}{f},\qquad v=\frac{c_p}{1-f}.$$

The capture rates per excess carrier at undisturbed trap occupation are

$$r_n=c_nN(1-f)=ux,\qquad r_p=c_pNf=vx,$$

while $c_n(n_0+n_1)=un_0$ and $c_p(p_0+p_1)=vp_0$. Eliminating $\delta n_t$ gives

$$\dot{\delta n}=-u(x+n_0)\,\delta n+un_0\,\delta p,$$

$$\dot{\delta p}=vp_0\,\delta n-v(x+p_0)\,\delta p .$$

### (b) The two decay constants

A solution proportional to $e^{-\lambda t}$ exists if

$$P(\lambda)=[u(x+n_0)-\lambda][v(x+p_0)-\lambda]-uv\,n_0p_0=0 .$$

Expanding, $P=\lambda^2-S\lambda+D$, with

$$S=u(x+n_0)+v(x+p_0),$$

$$D=uv[(x+n_0)(x+p_0)-n_0p_0]=uvx(x+n_0+p_0).$$

Therefore

$$\boxed{\lambda_\pm=\frac S2\pm\sqrt{\frac{S^2}{4}-D}}$$

The quantity under the root equals $\tfrac14[u(x+n_0)-v(x+p_0)]^2+uv\,n_0p_0$. It is positive, so the constants are real and distinct. Their sum $S$ and product $D$ are positive, so both are positive.

Their position relative to the capture rates follows from evaluating $P$ there. Since $u(x+n_0)-r_n=un_0$ and $v(x+p_0)-r_p=vp_0$,

$$P(r_n)=un_0(r_p-r_n+vp_0)-uv\,n_0p_0=un_0(r_p-r_n),$$

$$P(r_p)=vp_0(r_n-r_p).$$

The parabola is negative between its roots and positive outside them. For unequal capture rates, $P$ is negative at the larger rate, which therefore lies between the roots, and positive at the smaller one, which therefore lies below both:

$$\min(r_n,r_p)<\lambda_-<\max(r_n,r_p)<\lambda_+ .$$

### (c) Decay after a pulse

Pair generation leaves the traps undisturbed at first: $\delta n=\delta p=\Delta$ and $\delta n_t=0$. The initial slopes are then $-r_n\Delta$ and $-r_p\Delta$. For carrier $i=n,p$ write the excess as

$$\Delta\left[A_ie^{-\lambda_-t}+(1-A_i)e^{-\lambda_+t}\right].$$

The slope requires $A_i\lambda_-+(1-A_i)\lambda_+=r_i$, hence

$$A_i=\frac{\lambda_+-r_i}{\lambda_+-\lambda_-},\qquad 1-A_i=\frac{r_i-\lambda_-}{\lambda_+-\lambda_-}.$$

By the ordering above, the fast amplitude is positive for the carrier captured faster and negative for the other, whose relative decay rate rises from $r_i$ toward $\lambda_-$. Another neutral excitation changes the amplitudes but not the constants.

**Low trap density.** Two constants exist at any $N>0$; what changes is the weight of the fast one. Let

$$R=un_0+vp_0,\qquad q=\frac{r_n+r_p}{R}=\frac{x(u+v)}{R}.$$

Since $S=R+r_n+r_p$ and $\lambda_-$ is at most the larger capture rate $r_{\max}$,

$$\lambda_+-\lambda_-=S-2\lambda_-\ge R-r_{\max}.$$

Both $r_i$ and $\lambda_-$ lie between the two capture rates, so $|r_i-\lambda_-|<r_{\max}\le qR$. For $q<1$ this gives

$$|1-A_i|<\frac{q}{1-q}.$$

For $q\ll1$ one exponential therefore suffices. Its rate follows from $\lambda_-=D/\lambda_+$ with $\lambda_+\to R$ and $D\to uvx(n_0+p_0)$. Using $uvx=c_nc_pN$,

$$\frac1{\lambda_-}\to\frac{1}{n_0+p_0}\left[\frac{n_0+n_1}{c_pN}+\frac{p_0+p_1}{c_nN}\right],$$

which is the Shockley–Read–Hall lifetime. Neglecting $x$ beside $n_0+p_0$ in $D$ is not an extra condition: $R\le(u+v)\max(n_0,p_0)$ implies $x/(n_0+p_0)\le q$.

Conversely, the two fast amplitudes differ by $|r_p-r_n|/(\lambda_+-\lambda_-)$. Since $\lambda_+-\lambda_-<S=R(1+q)$, this difference exceeds

$$\frac{|r_p-r_n|}{r_p+r_n}\,\frac{q}{1+q}.$$

For clearly unequal capture rates, a single lifetime common to both carriers therefore fails once $q\gtrsim1$, that is, once $N$ is comparable with or above

$$N_c^*=\frac{R}{(u+v)f(1-f)} .$$

This can lie far below the doping. If instead $r_n=r_p$, then $P(r_n)=0$ and the other root is $S-r_n=R+r_n>r_n$. Hence $\lambda_-=r_n$, both fast amplitudes vanish, and pair excitation decays with a single constant. Because $r_n/r_p$ depends on $f$, this remains true at other trap densities only if $f$ is unchanged.

**High trap density.** When $x$ greatly exceeds both $n_0$ and $p_0$, the coupling terms become negligible for fixed, unequal $u$ and $v$. The constants tend to $r_n$ and $r_p$, and each carrier is captured independently.

### (d) Steady illumination

With a weak pair generation rate $g$, the steady state satisfies

$$u(x+n_0)\delta n-un_0\delta p=g,\qquad -vp_0\delta n+v(x+p_0)\delta p=g .$$

Solving by determinants and defining $\tau_n=\delta n/g$, $\tau_p=\delta p/g$,

$$\tau_n=\frac{vx+R}{D},\qquad \tau_p=\frac{ux+R}{D}.$$

Integrating the decay equations from $t=0$ to infinity gives the same linear system, with $\Delta$ in place of $g$ and the time integrals in place of $\delta n$ and $\delta p$. The steady lifetimes are therefore the areas under the normalized decay curves. They differ when $r_n\ne r_p$, because the traps then store charge.

### (e) Germanium with a deep double acceptor

**Equilibrium.** With the trap degeneracy factor set to one, $n_1=N_ce^{-0.30/0.02585}=9.12\times10^{13}$ cm$^{-3}$. Each trap carries charge $-1$ or $-2$, so neutrality reads $n_0=N_D+p_0-N(1+f)$. Together with $f=n_0/(n_0+n_1)$ it gives $n_0=1.078\times10^{15}$ cm$^{-3}$, $p_0=3.79\times10^{11}$ cm$^{-3}$ and $f=0.922$. In units of $10^6$ s$^{-1}$,

$$r_n=0.156,\quad r_p=36.88,\quad un_0=2.339,\quad vp_0=0.194 .$$

**Decay constants.** Hence $S=39.57\times10^6$ s$^{-1}$ and $D=92.06\times10^{12}$ s$^{-2}$, and

$$\lambda_\pm=\left(19.78\pm\sqrt{391.4-92.1}\right)\times10^6\ \text{s}^{-1},$$

or $\lambda_-=2.48\times10^6$ and $\lambda_+=37.1\times10^6$ s$^{-1}$. The decay times are **403 ns and 27 ns** (0.40 and 0.027 µs). The Shockley–Read–Hall formula would give 29 ns, shorter than the slow time by a factor of 14.

**Amplitudes.** The slow amplitudes are

$$A_n=\frac{37.09-0.16}{34.60}=1.067,\qquad A_p=\frac{37.09-36.88}{34.60}=0.006 .$$

Holes vanish into the traps almost entirely in the fast stage, while the electrons remain. After 100 ns, 83% of the excess electrons but 3% of the excess holes are left. The slow stage is the return of electrons to traps that have caught a hole. Indeed $P(\lambda_-)=0$ can be written

$$\lambda_-=u(x+n_0)-\frac{uv\,n_0p_0}{v(x+p_0)-\lambda_-},$$

where the last term is only $0.013\times10^6$ s$^{-1}$, so $\lambda_-\approx c_n(n_0+n_1)+r_n$. With rough mobilities of 3900 and 1900 cm$^2$/Vs for electrons and holes, the slow part has 72% of the initial photoconductance. The steady lifetimes are $\tau_n=428$ ns and $\tau_p=29$ ns.

**Dependence on trap density.** The crossover density is $N_c^*=6.8\times10^{13}$ cm$^{-3}$, sixteen times below $n_0$. The following values illustrate the trend of the model, without regard to how much of the impurity can be dissolved; $n_0$ is held fixed by adjusting the donors:

| $N$ (cm$^{-3}$) | slow (ns) | fast (ns) | Shockley–Read–Hall (ns) | fast part of holes |
|---|---|---|---|---|
| $10^{12}$ | 29400 | 394 | 29400 | 0.001 |
| $10^{14}$ | 476 | 242 | 294 | 0.779 |
| $10^{16}$ | 257 | 2.7 | 2.9 | 0.9995 |

At low density the single lifetime is the slow time; at high density it lies near the fast one. The reason is that the Shockley–Read–Hall rate equals $r_pu(n_0+p_0)/R$, here $0.92\,r_p$, and $\lambda_+$ approaches $r_p$. The slow time at $10^{16}$ cm$^{-3}$ is still well below $1/r_n=641$ ns, because $\lambda_-\approx u(x+n_0)$ and $x$ is only $0.67\,n_0$; the two times agree only when $x$ greatly exceeds $n_0$.

**Limits of the linearization.** Direct integration of the nonlinear equations shows how weak the excitation must be. The largest departure from the linear curves, as a fraction of $\Delta$, is 0.2% for $\Delta=10^{13}$ cm$^{-3}$ and 1.7% for $10^{14}$ cm$^{-3}$. On this scale the linear curves remain good even when $\Delta$ greatly exceeds $p_0$. The few holes left after the fast stage are described less well in relative terms: 100 ns after the pulse their excess is 2% above the linear value for the smaller excitation and 26% above it for the larger.

**Comparison with a real sample.** A trap density of $10^{15}$ cm$^{-3}$ represents deliberate doping, far above the residual impurities of high-purity germanium. The capture coefficients are order-of-magnitude values and dominate the uncertainty: doubling $c_n$ halves the slow time to about 200 ns. The doping matters too, because the traps remove most of the donor electrons: lowering or raising $N_D$ by 20% changes the slow time to about 645 or 280 ns. At fixed $N_D$, lowering or raising $N$ by 20% gives about 317 or 525 ns. A trap degeneracy factor that divides or multiplies $n_1$ by four would give about 478 or 275 ns. A real double acceptor also has a lower level. Placing it 0.22 eV above the valence band, with assumed coefficients $10^{-8}$ (electrons) and $2\times10^{-8}$ cm$^3$/s (holes), gives three decay times: 403, 36 and 24 ns. The slow time barely changes. The additional charge state adds a third constant, which for these assumed coefficients lies near the fast one, and the decay curves shift by at most 1.2% of $\Delta$. At 320 K, with capture coefficients and energies held fixed, the times become about 340 and 29 ns. With rough coefficients of $5\times10^{-14}$ cm$^3$/s and $10^{-31}$ cm$^6$/s, radiative recombination removes excess holes at a rate of about 50 s$^{-1}$ and Auger recombination at about 0.1 s$^{-1}$. Surfaces with recombination velocity 100 cm/s on a 0.05 cm wafer contribute roughly 4000 s$^{-1}$. These rates add to the hole capture rate $r_p$, of which even the largest is only about 0.01%. They change $\lambda_-$ still less, because few excess holes remain in the slow stage. Strongly absorbed light would violate the assumed uniformity and require diffusion terms, whose effect is not estimated here. Further values are in the numerical output.

## Computed results

```
Temperature 300 K; kT = 0.02585 eV
Gap 0.66 eV; trap depth below conduction band 0.30 eV
Band densities Nc = 1.0e+19, Nv = 5.0e+18 cm^-3
Donors 3.0e+15 cm^-3; traps N = 1.0e+15 cm^-3
Capture coefficients cn = 2.0e-09, cp = 4.0e-08 cm^3/s
Intrinsic density 2.022e+13 cm^-3
n0 = 1.0784e+15 cm^-3; p0 = 3.7904e+11 cm^-3
n1 = 9.1248e+13 cm^-3; p1 = 4.4796e+12 cm^-3
Trap occupation f = 0.92199; x = 7.1927e+13 cm^-3
u = 2.1692e-09 cm^3/s; v = 5.1273e-07 cm^3/s
u*n0 = 2.3393e+06 s^-1; v*p0 = 1.9434e+05 s^-1
Capture rates r_n = 1.5603e+05, r_p = 3.6879e+07 s^-1
Capture times 1/r_n = 6409.2, 1/r_p = 27.12 ns
S = 3.95691e+07 s^-1; D = 9.20559e+13 s^-2
Slow constant 2.4822e+06 s^-1; fast constant 3.7087e+07 s^-1
Slow decay time 402.9 ns; fast decay time 26.96 ns
Dilute-formula lifetime 29.36 ns
Ratio slow time / dilute lifetime 13.72
Electron amplitudes: slow 1.0672, fast -0.0672
Hole amplitudes: slow 0.0060, fast 0.9940
Steady-state lifetimes: electron 428.1, hole 29.22 ns
Crossover trap density 6.841e+13 cm^-3
Excess left at 100 ns: electrons 0.8310, holes 0.0290
Mobilities 3900 (electron), 1900 (hole) cm^2/Vs
Slow amplitude of photoconductance 0.7196
Trap-density scan at fixed n0:
N=1e+12 cm^-3: slow 29390.7 ns, fast 394.22 ns, dilute 29357.75 ns, hole fast part 0.0011
N=1e+13 cm^-3: slow 2973.2 ns, fast 389.46 ns, dilute 2935.78 ns, hole fast part 0.0145
N=1e+14 cm^-3: slow 476.2 ns, fast 241.70 ns, dilute 293.58 ns, hole fast part 0.7794
N=1e+15 cm^-3: slow 402.9 ns, fast 26.96 ns, dilute 29.36 ns, hole fast part 0.9940
N=1e+16 cm^-3: slow 256.5 ns, fast 2.71 ns, dilute 2.94 ns, hole fast part 0.9995
Max error of linear curves, excess 1e10 cm^-3: 1.8e-06
Same, excess 1e13 cm^-3: 0.0018
Same, excess 1e14 cm^-3: 0.0170
Error growth for tenfold excess: 10.00
Lower level 0.22 eV above valence band; cn 1e-08, cp 2e-08 cm^3/s
Decay times with lower level: 402.74, 35.65, 24.08 ns
Max curve change from lower level: 0.0117
Radiative coefficient 5e-14 cm^3/s: rate 53.9 s^-1
Auger coefficient 1e-31 cm^6/s: rate 0.12 s^-1
Surface velocity 100 cm/s, wafer 0.05 cm: rate 4000 s^-1
Degeneracy correction n0/(sqrt(8) Nc) = 3.8e-05
At 320 K, fixed cn, cp and energies: slow 335.5, fast 28.98 ns
With cn doubled: slow 201.5, fast 26.95 ns
```
